# Dipolar hyperfine coupling of a proton to a 1s Slater spin density: verification in Python

```python
# Dipolar hyperfine coupling of a proton at distance R from a 1s Slater spin density
# rho(s) = zeta^3/pi exp(-2 zeta s).  H = S.A.I,  A = a 1 + T (3 n n - 1).
# Result under test: T = P f / R^3, f = 1 - exp(-2x)(1+2x+2x^2+4x^3/3), x = zeta R, u = 2x,
# a = (8 pi/3) P rho(R), P = (mu0/4pi) g_e mu_B g_p mu_N.  Q(R) = spin enclosed within R.
# Atomic units inside; functions returning T give T/P in bohr^-3.
import numpy as np, sympy as sp
from scipy import constants as C
from scipy.optimize import brentq, minimize_scalar
from scipy.integrate import quad
from scipy.linalg import eigh
from pyscf import gto

pc = lambda k: C.physical_constants[k][0]
g_e_signed, g_p = pc('electron g factor'), pc('proton g factor')
muB, muN = pc('Bohr magneton'), pc('nuclear magneton')
a0, Eh = pc('Bohr radius'), pc('Hartree energy')
bohr_A = a0 * 1e10
P_au = C.alpha**2 * abs(g_e_signed) * g_p / (4 * C.m_p / C.m_e)   # hartree bohr^3
neV, MHz = Eh / C.e * 1e9, Eh / C.h * 1e-6                        # per hartree
P_SI = C.mu_0 / (4 * np.pi) * abs(g_e_signed) * muB * g_p * muN / C.h * 1e24  # MHz A^3
assert abs(P_au * MHz * bohr_A**3 / P_SI - 1) < 1e-7
assert round(P_SI) == 79

slater = lambda z: (lambda s: z**3 / np.pi * np.exp(-2 * z * s))
f_closed = lambda x: 1 - np.exp(-2 * x) * (1 + 2 * x + 2 * x**2 + 4 * x**3 / 3)
Q_closed = lambda x: 1 - np.exp(-2 * x) * (1 + 2 * x + 2 * x**2)
gx, gw = np.polynomial.legendre.leggauss(32)

def T_quad(rho, R, L):
    """Principal value about the proton: T = pi int dr/r int dmu rho(s)(3mu^2-1),
    angles first; s = r_> + t r_< is the distance from the density centre."""
    edges = np.concatenate([[0, R], np.geomspace(2 * R, 2 * R + L, 30)])
    total = 0.0
    for lo, hi in zip(edges[:-1], edges[1:]):
        r = 0.5 * (hi - lo) * gx + 0.5 * (hi + lo)
        big, small = np.maximum(r, R)[:, None], np.minimum(r, R)[:, None]
        t0 = np.clip((R - big) / small, -1, 1)      # split where s = R
        inner = 0.0
        for ta, tb in ((-1.0, t0), (t0, 1.0)):
            t = 0.5 * (tb - ta) * gx + 0.5 * (tb + ta)
            s = big + t * small
            mu = (small * (1 - t**2) - 2 * t * big) / (2 * big)
            inner = inner + (0.5 * (tb - ta) * gw * rho(s) * (3 * mu**2 - 1) * s / big).sum(1)
        total += 0.5 * (hi - lo) * np.sum(gw * inner / r)
    return np.pi * total

# definition against closed form; monotonic f below 1; enclosed spin alone fails
for z in (1.0, 1.7):
    fq = []
    for R in (0.1, 0.4, 1.0, 2.0, 3.5, 5.0):
        fq.append(T_quad(slater(z), R, 30 / z) * R**3)
        assert abs(fq[-1] / f_closed(z * R) - 1) < 1e-8
    assert np.all(np.diff(fq) > 0) and 0 < min(fq) and max(fq) < 1
assert Q_closed(1.0) / T_quad(slater(1.0), 1.0, 30) > 2
# general spherical formula on a Gaussian density; capped density (balls holding the proton)
gauss = lambda s: (0.6 / np.pi)**1.5 * np.exp(-0.6 * s**2)
for R in (0.5, 1.5, 3.0):
    Qg = quad(lambda s: 4 * np.pi * s**2 * gauss(s), 0, R, epsabs=1e-14)[0]
    assert abs(T_quad(gauss, R, 12) / (Qg / R**3 - 4 * np.pi * gauss(R) / 3) - 1) < 1e-8
    capped = lambda s: np.minimum(slater(1.0)(s), slater(1.0)(R))
    assert abs(T_quad(capped, R, 30)) < 1e-9 * f_closed(R) / R**3

# symbolic potential, series and incomplete-gamma form
r, s, zs, xs = sp.symbols('r s zeta x', positive=True)
rho_s = zs**3 / sp.pi * sp.exp(-2 * zs * s)
Q_s = sp.integrate(4 * sp.pi * s**2 * rho_s, (s, 0, r))
V_s = Q_s / r + sp.integrate(4 * sp.pi * s * rho_s, (s, r, sp.oo))
f_s = 1 - sp.exp(-2 * xs) * (1 + 2 * xs + 2 * xs**2 + sp.Rational(4, 3) * xs**3)
loc = 4 * sp.pi * rho_s.subs(s, r) / 3
assert sp.simplify(sp.diff(V_s, r, 2) + loc - 2 * f_s.subs(xs, zs * r) / r**3) == 0
assert sp.simplify(sp.diff(V_s, r) / r + loc + f_s.subs(xs, zs * r) / r**3) == 0
assert sp.simplify(sp.integrate(s**3 * sp.exp(-s) / 6, (s, 0, 2 * xs)) - f_s) == 0
assert sp.expand(sp.series(f_s, xs, 0, 6).removeO() - 2 * xs**4 / 3 + 16 * xs**5 / 15) == 0
R = 0.01   # the first omitted term is (4/3) x^2 = 1.3e-4 in relative size
assert abs(T_quad(slater(1.0), R, 30) / (R * (2 / 3 - 16 * R / 15)) - 1) < 2e-4

# full tensor from E = -mu_p.B, B = curl of (m x r) Q/r^3, signed SI moments, zeta = 1
X, Y, Z = sp.symbols('X Y Z', real=True)
rad = (Q_s.subs(zs, 1) / r**3).subs(r, sp.sqrt(X**2 + Y**2 + Z**2))
cols = []
for b in range(3):
    Av = sp.eye(3)[:, b].cross(sp.Matrix([X, Y, Z])) * rad
    cols.append(sp.Matrix([Av[2].diff(Y) - Av[1].diff(Z), Av[0].diff(Z) - Av[2].diff(X),
                           Av[1].diff(X) - Av[0].diff(Y)]))
curl_map = sp.lambdify((X, Y, Z), sp.Matrix.hstack(*cols), 'numpy')
A_field = lambda v: -g_p * muN * C.mu_0 / (4 * np.pi) * g_e_signed * muB * curl_map(*v) / a0**3 / Eh
n = np.array([1.0, 2.0, -2.0]) / 3
shape = 3 * np.outer(n, n) - np.eye(3)
rho1 = slater(1.0)
a_iso = lambda R: 8 * np.pi / 3 * rho1(R)
for R in (0.5, 1.5, 4.0):
    ref = P_au * (a_iso(R) * np.eye(3) + f_closed(R) / R**3 * shape)
    assert np.abs(A_field(R * n) - ref).max() < 1e-7 * np.abs(ref).max()

# hydrogen atom in an even-tempered Gaussian basis; tolerance set by basis incompleteness
mol = gto.M(atom='H 0 0 0', basis={'H': [[0, [0.01 * 2.0**k, 1.0]] for k in range(23)]},
            spin=1, unit='Bohr', verbose=0)
w, c = eigh(mol.intor('int1e_kin') + mol.intor('int1e_nuc'), mol.intor('int1e_ovlp'))
assert abs(w[0] + 0.5) < 1e-5
D = np.outer(c[:, 0], c[:, 0])
def hessian_V(v):
    with mol.with_rinv_origin(v):
        m = mol.intor('int1e_ipiprinv', comp=9) + mol.intor('int1e_iprinvip', comp=9)
    return 2 * np.einsum('kij,ij->k', m, D).reshape(3, 3)
for R in (0.7, 2.0, 3.8, 5.0):
    Hs = hessian_V(R * n)
    tol = 2e-4 * np.abs(Hs).max()
    assert abs(np.trace(Hs) + 4 * np.pi * rho1(R)) < tol
    assert np.abs(Hs - np.trace(Hs) / 3 * np.eye(3) - f_closed(R) / R**3 * shape).max() < tol

# maximum, zero of A_perp, joining radii (zeta = 1 per bohr, so x = R in bohr)
u_max = brentq(lambda u: u**4 * np.exp(-u) / 18 - f_closed(u / 2), 0.5, 3, xtol=1e-13)
opt = minimize_scalar(lambda R: -T_quad(rho1, R, 30), bounds=(0.2, 2), method='bounded',
                      options={'xatol': 1e-8})
assert abs(opt.x - u_max / 2) < 1e-4
u_zero = brentq(lambda u: Q_closed(u / 2) - u**3 * np.exp(-u) / 2, 2, 6, xtol=1e-13)
Az = A_field([0.0, 0.0, u_zero / 2])
assert abs(Az[0, 0]) < 1e-9 * abs(Az[2, 2])

print(f"g_e = {abs(g_e_signed):.6f}, g_p = {g_p:.6f}, bohr = {bohr_A:.6f} A")
print(f"P = {P_au:.5e} hartree bohr^3")
print(f"P = {P_au*neV*bohr_A**3:.3f} neV A^3 = {P_SI:.3f} MHz A^3")
print(f"zeta = {1/bohr_A:.5f} 1/A")
print(f"Gaussian-basis H energy = {w[0]*Eh/C.e:.5f} eV")
print(f"a(R=0) = {P_au*a_iso(0)*neV:.1f} neV = {P_au*a_iso(0)*MHz:.1f} MHz")
print(f"small-R slope (2/3) P zeta^4 = {2/3*P_au*neV/bohr_A:.1f} neV/A")
Tm = P_au * f_closed(u_max / 2) / (u_max / 2)**3
print(f"maximum: u = {u_max:.4f}, R = {u_max/2*bohr_A:.4f} A, f = {f_closed(u_max/2):.5f}")
print(f"T_max = {Tm*neV:.1f} neV = {Tm*MHz:.2f} MHz")
print(f"A_perp = 0: u = {u_zero:.4f}, R = {u_zero/2*bohr_A:.4f} A")
print("joining: eps, u, x, R (A), local share of deficit, R from Q alone (A)")
for eps in (0.1, 0.05, 0.01, 0.001):
    x = brentq(lambda x: 1 - f_closed(x) - eps, 1, 15, xtol=1e-13)
    xq = brentq(lambda x: 1 - Q_closed(x) - eps, 1, 15, xtol=1e-13)
    assert abs((1 - T_quad(rho1, x, 30) * x**3) / eps - 1) < 1e-6
    share = 4 / 3 * x**3 * np.exp(-2 * x) / eps
    assert xq < x and share > 0.5
    print(f"  {eps:.3f} {2*x:.4f} {x:.4f} {x*bohr_A:.4f} {share:.3f} {xq*bohr_A:.4f}")

R_A = 2.0
x = R_A / bohr_A
T, Tp, a = P_au * f_closed(x) / x**3, P_au / x**3, P_au * a_iso(x)
Hs = hessian_V([0.0, 0.0, x])
T_gto = P_au * (Hs[2, 2] - np.trace(Hs) / 3) / 2
R_app = (1 / T_quad(rho1, x, 30))**(1 / 3) * bohr_A
assert abs(R_app - R_A * f_closed(x)**(-1 / 3)) < 1e-8 and R_app > R_A
assert abs((R_app / R_A - 1) / ((1 - f_closed(x)) / 3) - 1) < 1 - f_closed(x)
print(f"example: R = {R_A:.1f} A, x = {x:.5f}, u = {2*x:.5f}, exp(-u) = {np.exp(-2*x):.5e}")
print(f"  1+u+u^2/2 = {1+2*x+2*x*x:.4f}, u^3/6 = {4*x**3/3:.4f}")
print(f"  Q = {Q_closed(x):.5f}, local term = {4/3*x**3*np.exp(-2*x):.5f}")
print(f"  f = {f_closed(x):.5f}, 1-f = {1-f_closed(x):.5f}")
print(f"  rho(R) = {rho1(x)/bohr_A**3:.5e} 1/A^3")
print(f"  point dipole P/R^3 = {Tp*neV:.3f} neV = {Tp*MHz:.3f} MHz")
print(f"  T closed form = {T*neV:.3f} neV = {T*MHz:.3f} MHz")
print(f"  T quadrature = {P_au*T_quad(rho1, x, 30)*neV:.3f} neV")
print(f"  T Gaussian basis = {T_gto*neV:.3f} neV")
print(f"  P Q/R^3 = {Tp*Q_closed(x)*neV:.3f} neV, a = {a*neV:.3f} neV")
print(f"  A_par = {(a+2*T)*neV:.3f} neV, A_perp = {(a-T)*neV:.3f} neV")
print(f"  R_app = {R_app:.4f} A, error = {100*(R_app/R_A-1):.2f} %, (1-f)/3 = {100*(1-f_closed(x))/3:.2f} %")
print("table: R (A), x, Q, f, T (neV), P/R^3 (neV), a (neV)")
for RA in (0.5, 1.0, 1.5, 2.0, 2.5, 3.0, 4.0):
    x = RA / bohr_A
    print(f"  {RA:.1f} {x:.3f} {Q_closed(x):.4f} {f_closed(x):.4f} {P_au*f_closed(x)/x**3*neV:.2f}"
          f" {P_au/x**3*neV:.2f} {P_au*a_iso(x)*neV:.3f}")
print("all assertions hold")
```

It prints:

```
g_e = 2.002319, g_p = 5.585695, bohr = 0.529177 A
P = 8.10910e-08 hartree bohr^3
P = 326.984 neV A^3 = 79.064 MHz A^3
zeta = 1.88973 1/A
Gaussian-basis H energy = -13.60569 eV
a(R=0) = 5884.3 neV = 1422.8 MHz
small-R slope (2/3) P zeta^4 = 2779.9 neV/A
maximum: u = 1.3143, R = 0.3478 A, f = 0.04454
T_max = 346.3 neV = 83.73 MHz
A_perp = 0: u = 3.3836, R = 0.8953 A
joining: eps, u, x, R (A), local share of deficit, R from Q alone (A)
  0.100 6.6808 3.3404 1.7677 0.624 1.4082
  0.050 7.7537 3.8768 2.0515 0.667 1.6658
  0.010 10.0451 5.0226 2.6578 0.733 2.2241
  0.001 13.0622 6.5311 3.4561 0.789 2.9710
example: R = 2.0 A, x = 3.77945, u = 7.55890, exp(-u) = 5.21446e-04
  1+u+u^2/2 = 37.1274, u^3/6 = 71.9822
  Q = 0.98064, local term = 0.03753
  f = 0.94311, 1-f = 0.05689
  rho(R) = 1.12010e-03 1/A^3
  point dipole P/R^3 = 40.873 neV = 9.883 MHz
  T closed form = 38.548 neV = 9.321 MHz
  T quadrature = 38.548 neV
  T Gaussian basis = 38.548 neV
  P Q/R^3 = 40.082 neV, a = 3.068 neV
  A_par = 80.163 neV, A_perp = -35.479 neV
  R_app = 2.0394 A, error = 1.97 %, (1-f)/3 = 1.90 %
table: R (A), x, Q, f, T (neV), P/R^3 (neV), a (neV)
  0.5 0.945 0.2935 0.1235 323.18 2615.87 889.189
  1.0 1.890 0.7278 0.5223 170.78 326.98 134.368
  1.5 2.835 0.9215 0.8167 79.13 96.88 20.305
  2.0 3.779 0.9806 0.9431 38.55 40.87 3.068
  2.5 4.724 0.9957 0.9846 20.60 20.93 0.464
  3.0 5.669 0.9991 0.9962 12.06 12.11 0.070
  4.0 7.559 1.0000 0.9998 5.11 5.11 0.002
all assertions hold
```
